# Charge Puddles and an Upper Bound on the Averaged Gate Capacitance, part 2

A conducting sheet at $z=t$, connected to a grounded contact, faces a flat gate at $z=0$ through a uniform oxide of permittivity $\varepsilon_{ox}$; the permittivity above the sheet is $\varepsilon_{top}$. Charge puddles make the quantum capacitance $q(\mathbf r)$ vary. The question is how the area-averaged gate capacitance compares with the series value of the mean, $C_om/(C_o+m)$.

Capacitances and charges are per unit area, and $\langle\cdots\rangle$ is an area average. The sheet potential $u$ is zero where the sheet is locally neutral, and $V_g$ is measured from the value at which a clean sheet would be neutral. The true mobile charge is $-Q$, and $\sigma$ is fixed charge in the plane of the sheet.

For wide puddles with $q\ge0$,

$$
\langle C\rangle=\left\langle \frac{C_o\,q}{C_o+q}\right\rangle\;\le\;\frac{C_o\,m}{C_o+m},\qquad m=\langle q\rangle>0 ,
$$

where $m$ is the mean over the puddles actually present at that gate voltage. The gap is

$$
\frac{C_o m}{C_o+m}-\langle C\rangle=\frac{C_o^2}{(C_o+m)^2}\left\langle\frac{(q-m)^2}{C_o+q}\right\rangle .
$$

With $f(q)=C_oq/(C_o+q)$ and $f'(q)=C_o^2/(C_o+q)^2$, the variance bounds are

$$
\frac{C_o^2\,\mathrm{var}(q)}{(C_o+m)^2(C_o+q_{\max})}
\le f(m)-\langle C\rangle\le
\frac{C_o^2\,\mathrm{var}(q)}{(C_o+m)^2(C_o+q_{\min})}.
$$

The apparent quantum capacitance $q_{app}$ is defined by $\langle C\rangle=f(q_{app})$, and $q_{app}\le m$.

For puddles of any width, $w_s$ is the change of the sheet potential per unit gate voltage at fixed $\sigma$. If the sheet responds locally and $q\ge0$, the full gate capacitance $C_{full}$ obeys

$$
\left\langle\frac{C_oq}{C_o+q}\right\rangle\le C_{full}\le\frac{C_om}{C_o+m}.
$$

The numerical output also lists a case of two equal areas with $q=3C_o$ and $q=-1.5C_o$, where the bound fails. Its heading, "UNSTABLE PATCH", is wrong: the patch with $q=-1.5C_o$ is stable against a change of its total charge. The capacitances printed there are not affected.

## Graphene on a thin oxide

The symbols carried over are the oxide capacitance $C_o=\varepsilon_{ox}/t$, the sheet potential $u$, the mobile charge $Q(u)$ counted positive for electrons, the quantum capacitance $q=dQ/du$ with area mean $m$, and the disorder offset $v=-\sigma/C_o$ produced by fixed charge $\sigma$. Wide puddles obey $V_g-v=u+Q/C_o$ and have the averaged capacitance $\langle C\rangle=\langle C_oq/(C_o+q)\rangle$. For $q\ge0$ this is at most $C_om/(C_o+m)$. With lateral fields included, the capacitance $C_{full}$ of the same map lies between these two values.

Graphene is a suitable case because its quantum capacitance is small near neutrality and changes strongly with potential. Its bands are taken as linear, with energy $E=\pm\hbar v_Fk$ measured from the Dirac point. Spin and valley give four states per wavevector, so the number of states per area below energy $E$ in the upper band is

$$
4\,\frac{\pi k^2}{(2\pi)^2}=\frac{k^2}{\pi}=\frac{E^2}{\pi\hbar^2v_F^2},
\qquad
g(E)=\frac{2E}{\pi\hbar^2v_F^2},
$$

where $g$ is the derivative with respect to $E$. The Fermi level lies at $eu$ above the Dirac point. An electron state at $E$ is filled with probability $1/(1+e^{(E-eu)/k_BT})$, and a state at $-E$ is empty with probability $1/(1+e^{(E+eu)/k_BT})$. With $x=E/k_BT$ and $\eta=eu/k_BT$, electrons minus holes give

$$
Q=\frac{2e(k_BT)^2}{\pi\hbar^2v_F^2}\int_0^\infty x\left[\frac1{1+e^{x-\eta}}-\frac1{1+e^{x+\eta}}\right]dx .
$$

To differentiate with respect to $\eta$, note that $\partial_\eta$ acts on the first fraction as $-\partial_x$ and on the second as $+\partial_x$. Integration by parts then removes the factor $x$, the boundary terms being zero, and leaves

$$
\int_0^\infty\left[\frac1{1+e^{x-\eta}}+\frac1{1+e^{x+\eta}}\right]dx
=\ln(1+e^\eta)+\ln(1+e^{-\eta}).
$$

The product of the two arguments is $2+e^\eta+e^{-\eta}=2+2\cosh\eta$. Since $d\eta/du=e/k_BT$,

$$
q(u)=\frac{2e^2k_BT}{\pi\hbar^2v_F^2}\ln\left[2+2\cosh\frac{eu}{k_BT}\right].
$$

This is positive for every $u$, so the bound applies within the model. At $u=0$ the logarithm is $\ln4$ and $q$ is proportional to temperature. For $e|u|\gg k_BT$ the logarithm tends to $e|u|/k_BT$, the temperature cancels, and $q$ grows in proportion to $|u|$.

Take an oxide resembling HfO$_2$, with thickness 5 nm and relative permittivity 16, at 300 K, and $v_F=10^6$ m/s; these are rough typical values. The oxide capacitance is $C_o=16\varepsilon_0/(5\ \text{nm})=2.833\ \mu$F/cm$^2$. The disorder is a smooth checkerboard,

$$
v(x,y)=s\,(\cos kx+\cos ky),\qquad s=0.15\ \text{V}.
$$

Each squared cosine averages to one half and the cross term averages to zero, so $s$ is the rms offset. The corresponding fixed charge, $C_os/e$, is $2.65\times10^{12}$ elementary charges per cm$^2$ rms.

At $V_g=0$, wide puddles have an rms sheet potential of 0.093 V and an rms electron-minus-hole density of $1.0\times10^{12}$ cm$^{-2}$. The quantum capacitance ranges from 0.84 to 4.01 $\mu$F/cm$^2$, with mean $m=2.033$ and standard deviation 1.000 in the same unit. The series value of the mean is

$$
\frac{2.833\times2.033}{2.833+2.033}=1.184\ \mu\text{F/cm}^2,
$$

whereas the averaged gate capacitance is

$$
\langle C\rangle=1.115\ \mu\text{F/cm}^2=11.15\ \text{fF}/\mu\text{m}^2 .
$$

The gap is 0.069 $\mu$F/cm$^2$, or 6.1% of $\langle C\rangle$. The variance bounds can be worked out from the numbers just given. The prefactor is $(2.833/4.866)^2=0.339$ and the variance is 0.999, so the gap must lie between

$$
\frac{0.339\times0.999}{2.833+4.012}=0.049
\quad\text{and}\quad
\frac{0.339\times0.999}{2.833+0.844}=0.092\ \mu\text{F/cm}^2,
$$

as it does.

The apparent quantum capacitance is

$$
q_{app}=\frac{C_o\langle C\rangle}{C_o-\langle C\rangle}
=\frac{2.833\times1.115}{2.833-1.115}=1.84\ \mu\text{F/cm}^2,
$$

which is 9.5% below $m$. This relative error is larger than that of the capacitance because the oxide dilutes changes in $q$: from $f'(q)$ and $f(q)$,

$$
\frac{d\ln f}{d\ln q}=\frac{q}{f}\,\frac{C_o^2}{(C_o+q)^2}=\frac{C_o}{C_o+q},
$$

which is about 0.6 here. Inferring $q$ from a capacitance reverses the dilution.

The same numbers show why the mean must be taken over the real map. By symmetry the mean sheet potential is zero at $V_g=0$. A clean sheet at $u=0$ has $q=0.844$ and a series capacitance of 0.650 $\mu$F/cm$^2$, and the averaged capacitance is larger than that by a factor of 1.7. There is no conflict with the bound. In this model $q(u)$ has its minimum at $u=0$, so every puddle has a quantum capacitance at least as large as that of the clean neutral sheet, and $f$ increases with $q$. Disorder therefore raises the capacitance at neutrality relative to the clean sheet, while nonuniformity keeps it below the series value of the disordered mean.

With the same fixed charge, the gate voltage changes the picture as follows, in $\mu$F/cm$^2$:

| $V_g$ (V) | $m$ | $\langle C\rangle$ | series |
|---|---|---|---|
| 0.0 | 2.03 | 1.115 | 1.184 |
| 0.3 | 3.88 | 1.565 | 1.637 |
| 0.6 | 6.42 | 1.953 | 1.966 |

At each of these voltages the mean charge was also recomputed with $V_g$ shifted by $\pm0.2$ mV, and its slope agreed with $\langle C\rangle$ to better than one part in $10^4$. This tests the series rule against the definition of capacitance.

The gap does not fall steadily with bias: it is 0.069, 0.072 and 0.013 $\mu$F/cm$^2$. The prefactor $C_o^2/(C_o+m)^2$ does fall, from 0.339 to 0.178 and 0.094. Dividing the gaps by it gives 0.20, 0.40 and 0.14 $\mu$F/cm$^2$ for the weighted variance $\langle(q-m)^2/(C_o+q)\rangle$, which therefore doubles before it drops. At neutrality, electron and hole puddles of opposite $u$ share the same $q$, and this folding limits the spread. At 0.3 V the effective gate voltage $V_g-v$ runs from 0 to 0.6 V, so there are no hole puddles left and the folding has gone. At higher bias the sheet screens the offsets better, since

$$
\frac{dq}{dv}=-\frac{dq}{du}\,\frac{C_o}{C_o+q},
$$

and $dq/du$ is nearly constant once $eu\gg k_BT$. The same offsets then produce a smaller spread in $q$: between 0.3 and 0.6 V the variance falls from 2.2 to 1.2 ($\mu$F/cm$^2$)$^2$. The rest of the drop in the weighted variance, a factor of about 1.6, comes from the larger denominator $C_o+q$.

Cooling to 77 K at $V_g=0$, with the fixed charge unchanged, gives $\langle C\rangle=1.042$ and a series value of 1.154 $\mu$F/cm$^2$. The gap rises to 0.112, or 10.8% of $\langle C\rangle$. The formula for $q$ accounts for the direction of this change: the smallest quantum capacitance falls in proportion to temperature, while at potentials well above $k_BT/e$ it hardly depends on temperature. The map therefore contains a wider range of $q$.

Real puddles have finite width, and their lateral fields can be included by treating each wavenumber $k$ separately. For $k>0$ the gate holds the varying part of the potential at zero, so a sheet potential $u_k$ produces $u_k\sinh(kz)/\sinh(kt)$ in the oxide and $u_ke^{-k(z-t)}$ above. Adding the displacements leaving the sheet on both sides gives the charge needed per unit potential,

$$
K(k)=\varepsilon_{ox}k\coth(kt)+\varepsilon_{top}k,
\qquad K(0)=C_o .
$$

If $\hat K$ denotes multiplication of each Fourier component by $K(k)$, the charge balance becomes

$$
\hat Ku+Q(u)=C_o(V_g-v),
$$

because the total sheet charge is $-Q+\sigma=-Q-C_ov$ and the uniform gate supplies $C_oV_g$. Differentiation with respect to $V_g$ gives $(\hat K+q)w_s=C_o$ and $C_{full}=\langle q\,w_s\rangle$. For long waves $kt\coth(kt)\approx1+(kt)^2/3$, and

$$
\frac{K}{C_o}\approx1+\frac{(kt)^2}{3}+\frac{\varepsilon_{top}}{\varepsilon_{ox}}kt .
$$

With air above the sheet and a period of 200 nm, $kt=2\pi\times5/200=0.157$, and the correction is 1.8%. With a period of 40 nm, $kt=0.785$, and the full expression for $K$ exceeds $C_o$ by 25%.

This reduction to the sheet was tested on stripes of period 40 nm with $q/C_o=1.1+0.9\cos kx$. A finite-difference solution of the whole field, with the charge read on the gate, placed $C_{full}$ at 0.1331 of the way from the local average to the series value. The formula for $K$ placed it at 0.1330.

For the checkerboard at $V_g=0$, with the same fixed charge and with $u$ solved anew for each period, the results in $\mu$F/cm$^2$ are:

| Period | local average | $C_{full}$ | series |
|---|---|---|---|
| 200 nm | 1.110 | 1.111 | 1.178 |
| 40 nm | 1.053 | 1.067 | 1.112 |

The first and last columns use the map $q(\mathbf r)$ belonging to that period, and $C_{full}$ lies between them in both rows. For the shorter period two effects oppose each other. For a given map, lateral fields raise the capacitance, here from 1.053 to 1.067. But they also smooth the sheet potential, which lowers the mean quantum capacitance from 2.03 for wide puddles to 1.83 $\mu$F/cm$^2$. The second effect is larger, and $C_{full}$ ends 4.3% below the wide-puddle value of 1.115.

The electrons themselves must also respond locally. At the rms density the Fermi wavenumber is $k_F=\sqrt{\pi n}=0.178$ nm$^{-1}$, and the ratio $k/2k_F$ is 0.09 for the 200 nm period and 0.44 for 40 nm. Near the neutral lines between puddles the local Fermi wavelength diverges, and the thermal length $\hbar v_F/k_BT=25.5$ nm is the relevant scale. It is well below the 100 nm half-period of the wider landscape but exceeds the 20 nm half-period of the finer one. The 40 nm result thus contains the lateral electrostatics but not the nonlocal quantum response, whose size has not been computed.

Two other effects change the numbers by several per cent. A band velocity 10% higher, used as a simple stand-in for electron interactions, lowers $\langle C\rangle$ to 1.019 $\mu$F/cm$^2$, or by 8.6%; the series value becomes 1.084. Interface traps that follow the signal add their capacitance to that of the sheet, since both charges respond to the same $u$. A rough density of $10^{12}$ eV$^{-1}$cm$^{-2}$ gives $C_t=0.160\ \mu$F/cm$^2$. With the map $q(\mathbf r)$ held fixed, $\langle C\rangle$ rises by 5.3% to 1.174, against a series value of 1.236. If the map is solved anew with the same fixed charge, the traps also help to screen that charge, and the rise is 4.1%. The inequality then applies to $q+C_t$, so a measured $q_{app}$ is bounded by $m+C_t$ and need not lie below $m$.

The oxide is not heavily stressed in this example. Its largest field is 0.34 MV/cm at $V_g=0$ and 0.86 MV/cm at 0.6 V, compared with a breakdown field of a few MV/cm for thin HfO$_2$, a rough figure. Direct tunnelling through a 2 eV barrier with mass $0.2\,m_e$ has a transmission of about $10^{-14}$. With a rough attempt rate of $10^{15}$ s$^{-1}$, the leakage conductance at 0.6 V is about $2\times10^{-6}$ of the capacitive admittance at 1 MHz. These figures take the barrier as flat; the largest oxide field at 0.6 V tilts it and raises both about sixfold, which still leaves the leakage negligible. Leakage through defects is not included and may be larger.

Set beside real graphene on an oxide, the permittivity, thickness and band velocity are ordinary, but the disorder is strong: cleaner samples have puddle densities nearer $10^{11}$ cm$^{-2}$, again a rough figure. The example also places the sheet directly on the oxide. Real graphene is separated from it by a van der Waals gap of a few tenths of a nanometre, which acts as a further capacitor in series and must be included in $C_o$. Treated as 0.3 nm of vacuum, it lowers $C_o$ to 1.45 $\mu$F/cm$^2$. The effect on $\langle C\rangle$ depends on where the fixed charge lies. With the same charge kept in the plane of the sheet, $\langle C\rangle$ at neutrality is 0.87 $\mu$F/cm$^2$ and the shortfall from the series value is 7.0% of it. With the charge on the oxide surface, below the gap, the rms offset stays at 0.15 V, and the two figures are 0.75 $\mu$F/cm$^2$ and 4.8%. The absolute capacitances given above are therefore those of the model, not predictions for a real device. Where the puddles are only tens of nanometres across or less, the assumption of great width fails as well. In this model, going to a 40 nm period moves the capacitance by 4.3% and reduces the shortfall from the series value from 6.1% to 4.2% of the capacitance. Real landscapes are also random, and real oxides vary in thickness; neither effect is sized here. For a uniform oxide of known $C_o$, a sheet with $q\ge0$ that responds locally, negligible trap response, and a slow measurement from which stray capacitance has been removed, $q_{app}$ is a lower bound on the mean quantum capacitance, whatever the width of the puddles. The condition on stray capacitance is strict: in the wide-puddle example at neutrality, a stray part of just over 6% of $\langle C\rangle$ would lift $q_{app}$ above $m$. The remaining printed values are in the numerical output.

## Table of computed values

```
INPUTS (rough typical values)
oxide 5.0 nm, relative permittivity 16, above sheet 1
T = 300 K, vF = 1.0e+06 m/s, rms offset s = 0.15 V
rms fixed charge = 2.653e+12 e/cm2
NEUTRALITY, Vg = 0, wide puddles; capacitances in uF/cm2
Co = 2.8333
rms sheet potential = 0.0933 V, largest 0.1703 V
rms electron-minus-hole density = 1.014e+12 /cm2
q: min 0.8437, max 4.0119
q: mean m = 2.0325, standard deviation 0.9995
averaged gate capacitance <C> = 1.1150
series value from m = 1.1835
gap = 0.0685, relative to <C> 6.14 %
variance bounds on gap: 0.0495 to 0.0921
apparent q from <C> = 1.8385, below m by 9.54 %
clean sheet at u = 0: q = 0.8437, series 0.6501
BIAS: Vg (V), m, <C>, series (uF/cm2), largest oxide field (MV/cm)
0.0  2.0325  1.1150  1.1835  0.341
0.3  3.8750  1.5650  1.6367  0.600
0.6  6.4221  1.9531  1.9660  0.859
UNSTABLE PATCH: equal areas, q/Co = 3 and -1.5
mean q/Co = 0.750
<C>/Co = 1.8750, series/Co = 0.4286
LATERAL FIELDS, Vg = 0, map solved anew (uF/cm2)
period (nm), m, local average, full, series, place in interval
200  2.0153  1.1097  1.1113  1.1777  0.024
40  1.8312  1.0527  1.0670  1.1123  0.240
stripe test, 40 nm: place 0.1331 whole field, 0.1330 kernel
OTHER NEGLECTED EFFECTS, Vg = 0 unless stated (uF/cm2)
vF +10 %: <C> = 1.0192, series 1.0835
77 K: <C> = 1.0416, series 1.1538
traps 1e+12 /(eV cm2), rough: trap capacitance 0.1602
with traps: <C> = 1.1740, series 1.2361
kF at rms density = 0.1784 /nm
puddle k/(2 kF), period 200 nm = 0.088
puddle k/(2 kF), period 40 nm = 0.440
thermal length hbar vF/kT = 25.5 nm
tunnel barrier 2.0 eV, mass 0.2 me (rough)
transmission = 8.5e-15, attempt rate 1e+15 /s (rough)
leak/capacitive admittance, 0.6 V, 1 MHz = 1.8e-06
```
